\section*{Return Energy of Electron-Hole Pairs and the High-Order Sideband Cutoff}

\section{Problem}

A weak near-infrared laser creates electron-hole pairs in a semiconductor while a strong terahertz field $F\cos\omega t$ drives them apart and together again. A pair that meets can recombine and emit a photon carrying the gap energy plus the kinetic energy gained. The emitted frequencies differ from that of the laser by multiples of $\omega$ and are called sidebands.

Take parabolic, isotropic bands with masses $m_e$ and $m_h$. The pair is created at one point, at rest, at phase $\theta_0$ of the field. The field is uniform, and mutual attraction and scattering are neglected. What is the largest kinetic energy at a return to zero separation, over all creation phases and all returns? Where does the sideband spectrum end if the laser is tuned to the gap $E_g$ of free pairs?

Let $e>0$ and $x=x_h-x_e$. The forces on hole and electron are $+eF\cos\omega t$ and $-eF\cos\omega t$, so
\begin{equation}
\ddot x=\left(\frac1{m_h}+\frac1{m_e}\right)eF\cos\omega t=\frac{eF}{\mu}\cos\omega t,
\qquad \mu=\frac{m_em_h}{m_e+m_h}.
\end{equation}
The total force vanishes. The centre of mass therefore stays at rest, and the whole kinetic energy is $K=\mu\dot x^2/2$.

\section{First estimate by scaling}

The force $eF$ acts in one direction for a time of order $1/\omega$ and gives a momentum of order $eF/\omega$. Hence
\begin{equation}
K\sim\frac{(eF/\omega)^2}{2\mu}=2U_p,\qquad U_p=\frac{e^2F^2}{4\mu\omega^2}.
\end{equation}
The ponderomotive energy $U_p$ is the cycle-averaged energy of a pure oscillation: its velocity amplitude is $eF/\mu\omega$, and $\langle\sin^2\rangle=1/2$.

A ceiling follows as well. With $\theta=\omega t$, integration from rest gives
\begin{equation}
\dot x=\frac{eF}{\mu\omega}(\sin\theta-\sin\theta_0),\qquad
K=2U_p(\sin\theta-\sin\theta_0)^2\le 8U_p .
\end{equation}
The ceiling needs creation and return at opposite zeros of the field, and nothing yet says that such a pair returns. Scaling fixes the dependence on $F$, $\omega$ and $\mu$; the coefficient needs the return condition.

\section{Exact classical solution}

\subsection{Which pairs return}

Since $\dot x=\omega\,dx/d\theta$, a second integration gives
\begin{equation}
x=\frac{eF}{\mu\omega^2}\left[\cos\theta_0-\cos\theta-(\theta-\theta_0)\sin\theta_0\right].
\end{equation}
Shifting $\theta_0$ by $\pi$ reverses the motion without changing $K$, so $0\le\theta_0<\pi$ suffices. Write $\tau=\theta-\theta_0>0$ for the travel phase, $s=\sin\tau$ and $c=\cos\tau$. Expanding $\cos(\theta_0+\tau)$, the condition $x=0$ becomes
\begin{equation}
\cos\theta_0(1-c)=\sin\theta_0(\tau-s),\qquad
\tan\theta_0=\frac{1-c}{\tau-s}.
\label{return}
\end{equation}
Because $\tau>s$, the right side is never negative. Pairs created at $\pi/2\le\theta_0<\pi$, in the quarter cycle after a field zero, do not return.

The derivative of the right side is
\begin{equation}
\frac{s(\tau-s)-(1-c)^2}{(\tau-s)^2}=-\frac{N}{(\tau-s)^2},\qquad N=2-2c-\tau s,
\end{equation}
where $s^2+c^2=1$ was used. With $u=\tau/2$,
\begin{equation}
N=4\sin u\,(\sin u-u\cos u).
\end{equation}
The bracket vanishes at $u=0$ and has derivative $u\sin u$, so $N>0$ for $0<\tau<2\pi$. The right side of (\ref{return}) thus falls steadily from infinity to zero over this interval. Each $\theta_0$ between $0$ and $\pi/2$ has one return within the first period.

\subsection{Energy as a function of travel phase}

Define
\begin{equation}
D=(1-c)^2+(\tau-s)^2=2-2c+\tau^2-2\tau s .
\end{equation}
Equation (\ref{return}) gives $\sin\theta_0=(1-c)/\sqrt D$ and $\cos\theta_0=(\tau-s)/\sqrt D$. Therefore
\begin{align}
\sin\theta-\sin\theta_0&=\sin\theta_0(c-1)+\cos\theta_0\,s\nonumber\\
&=\frac{-(1-c)^2+s(\tau-s)}{\sqrt D}=-\frac{N}{\sqrt D},\\
f(\tau)\equiv\frac{K}{U_p}&=\frac{2N^2}{D}.
\end{align}

Two limits show the competition. For small $\tau$, $N\simeq\tau^4/12$ and $D\simeq\tau^4/4$, so $f\simeq\tau^4/18$: a pair created just before a field zero returns soon and gains little. At $\tau=2\pi$, $N=0$: a pair created at the crest returns after a full period, again at rest. The maximum lies between.

\subsection{The maximum}

We have $N'=s-\tau c$ and $D'=2\tau(1-c)$, hence
\begin{equation}
f'=\frac{2N(2N'D-ND')}{D^2}=\frac{4N}{D^2}\left[(s-\tau c)D-\tau(1-c)N\right].
\end{equation}
Multiplying out the bracket gives
\begin{align}
&2s(1-c)+2\tau^2s-2\tau s^2-2\tau(1-c)-\tau^3c+\tau^2sc\nonumber\\
&\qquad=-(\tau-s)Q,\qquad Q=\tau^2c-2\tau s+2(1-c).
\end{align}
So $f'=-4N(\tau-s)Q/D^2$. Points with $N=0$ have $f=0$ and are minima; a maximum requires $Q=0$.

From $Q=0$ follows $2(1-c)=2\tau s-\tau^2c$. Inserting this in $N$ and $D$,
\begin{equation}
N=\tau(s-\tau c),\qquad D=\tau^2(1-c),\qquad f=\frac{2(s-\tau c)^2}{1-c}.
\end{equation}
Here $1-c\ne0$ because $D>0$. Multiplying $Q=0$ by $c$ and completing the square gives
\begin{equation}
(s-\tau c)^2=s^2-2c(1-c)=(1-c)^2,
\label{square}
\end{equation}
and therefore, at every such stationary point,
\begin{equation}
f=2(1-\cos\tau).
\label{fmax}
\end{equation}

Equation (\ref{square}) has two signs, and the multiplication by $c$ may have added roots at $c=0$.

\begin{itemize}
\item Plus sign: $G_+=s+(1-\tau)c-1=0$, with $G_+'=(\tau-1)s$. The function starts at zero, falls until $\tau=1$, rises to $\pi-2>0$ at $\tau=\pi$, then falls to $-2\pi$ at $2\pi$. Its roots in $(0,2\pi)$ are $\pi/2$ and one root $\tau_*$ beyond $\pi$.
\item Minus sign: $G_-=s-\tau c+1-c=0$, with $G_-'=(\tau+1)s$. It rises from zero until $\pi$, then falls to $-2\pi$. Its one root is $3\pi/2$.
\end{itemize}

At $\pi/2$ and $3\pi/2$, $Q$ equals $2-\pi$ and $2+3\pi$, so both roots are false. At $\tau_*$, $c\neq0$ because $G_+(3\pi/2)=-2$; this root is genuine. Since $f$ vanishes at both ends of the interval, $\tau_*$ is its maximum there:
\begin{equation}
\sin\tau_*+(1-\tau_*)\cos\tau_*=1,\qquad \tau_*=4.0856 .
\end{equation}
Equation (\ref{fmax}) then gives
\begin{equation}
K_{\max}=2(1-\cos\tau_*)\,U_p=3.173\,U_p .
\end{equation}
Equation (\ref{return}) places creation $18.0^\circ$ after the crest and return at $252.0^\circ$.

Later returns cannot do better. For $\tau>2\pi$, (\ref{square}) implies $\tau|c|\le|s|+|1-c|\le3$, so stationary values obey $f<2+3/\pi=2.955$. At the ends, $f(2\pi)=0$, and $f\to2\sin^2\tau\le2$ for long travel. The largest value actually found beyond one period is $2.404$. Integrating Newton's equations for the two particles separately and optimizing the creation phase gives $3.173137\,U_p$, the same as the formula to all digits printed.

\section{What the cutoff means for quantum sidebands}

Energy conservation at recombination puts the classical end of the spectrum at
\begin{equation}
E_{\rm cut}=E_g+3.17\,U_p,\qquad n_c=\frac{3.17\,U_p}{\hbar\omega}.
\end{equation}
A quantum spectrum has no sharp end, so the statement needs a regime.

Let $z=U_p/\hbar\omega$, and write the momentum along the field as $(eF/\omega)(\sin\theta-q)$, with $q$ conserved. To first order in the laser, the pair amplitude obeys
\begin{equation}
i\frac{dp_q}{d\theta}=\left[2z(\sin\theta-q)^2+\epsilon_\perp-i\gamma\right]p_q+1 .
\end{equation}
Here $\epsilon_\perp$ is the transverse kinetic energy over $\hbar\omega$, $\gamma=1/(\omega T_2)$ describes dephasing, and the source is scaled to one. Solve for $p_q$ as an integral over travel phase and sum over momenta with a momentum-independent dipole. Completing the square in $q$ leaves a Gaussian, and each dimension contributes $\tau^{-1/2}$. In $d$ dimensions, up to a constant,
\begin{align}
P(\theta)&\propto\int_0^\infty d\tau\,\tau^{-d/2}e^{-\gamma\tau-iS},\\
S&=2z\left[\int_{\theta-\tau}^{\theta}\sin^2\theta'\,d\theta'-\frac1\tau\left(\int_{\theta-\tau}^{\theta}\sin\theta'\,d\theta'\right)^2\right].
\end{align}
Sideband $n$ is the Fourier component $\langle e^{in\theta}P\rangle$ over a period. For $n\ne0$ it converges at small $\tau$, where $S$ vanishes as $\tau^3$. Shifting $\theta$ by $\pi$ leaves $S$ unchanged, so odd orders vanish in this model.

For large $z$, stationary phase recovers the classical rules. Stationarity in $q$ demands return to zero separation, in creation phase it demands creation at rest, and in return phase it demands $n\hbar\omega=K$. Near the maximum let $K\simeq K_{\max}-b\,\delta^2/2$, with $\delta$ the deviation of the return phase. The phase is then $(n-n_c)\delta+b\,\delta^3/(6\hbar\omega)$, and its integral is an Airy function:
\begin{equation}
P_n\propto {\rm Ai}\!\left[\frac{n-n_c}{(b/2\hbar\omega)^{1/3}}\right].
\end{equation}
The remaining factors, including the creation integral, vary slowly and are held constant at leading order. Because $b\propto U_p$, the width of the edge in orders grows as $z^{1/3}$, and as a fraction of the cutoff it falls as $z^{-2/3}$.

At $n=n_c$ the intensity should be ${\rm Ai}(0)^2/\max{\rm Ai}^2=0.439$ of the last peak. Applied to the travel-time integral at $z=200$ in three dimensions, this criterion locates the edge at $3.17\,U_p$. Neighbouring even orders are $0.01\,U_p$ apart there, so finer agreement carries no weight.

\section{Numbers for a GaAs-like crystal}

Take rough values for bulk GaAs at low temperature: $m_e=0.067\,m_0$, heavy-hole mass $m_h=0.35\,m_0$ along [100], and $E_g=1.52$ eV. The drive is at $0.5$ THz with $5$ kV/cm inside the crystal. Then $\mu=0.0562\,m_0=5.12\times10^{-32}$ kg, $\omega=3.14\times10^{12}$ s$^{-1}$, and
\begin{equation}
U_p=\frac{(1.602\times10^{-19}\times5\times10^5)^2}{4(5.12\times10^{-32})(3.14\times10^{12})^2}\,{\rm J}=19.8\ {\rm meV}.
\end{equation}
The cutoff lies $3.173\times19.8=62.8$ meV above the gap. With $\hbar\omega=2.07$ meV, $n_c=30.4$, and the last even order below it is 30. In wavelength, the laser is at 816 nm and the cutoff at 783 nm. The pair travels for $\tau_*/\omega=1.30$ ps and separates by up to 179 nm.

Here $z=9.6$, so the edge is soft on the scale of a few orders. For $T_2=10$ ps, the squared polarization at order 40 is $4\times10^{-5}$ of that at order 30, and at order 50 it is $4\times10^{-12}$.

Shortening $T_2$ to 1 ps multiplies order 30 by $0.103$. The classical travel time predicts
\begin{equation}
\exp[-2(1.30)(1/1-1/10)]=0.096,
\end{equation}
which is 7\% below the computed factor. A visible plateau and last peak need $\omega T_2$ well above one. For $T_2=0.2$ ps ($\omega T_2\approx0.6$) the classical travel time gives a factor $\exp[-2(1.30)/0.2]\approx2\times10^{-6}$ at the cutoff, relative to no dephasing. Damping then varies strongly with travel time, and the Airy criterion, which holds the remaining factors constant, cannot be relied on.

\subsection{Against the real material}

High-order sidebands have been observed in GaAs quantum wells under strong terahertz fields; the drive chosen here is of that kind, but the masses are bulk ones, and confinement changes the hole bands. Of the changes in the cutoff computed here, that from the hole mass is the largest. A light hole of roughly $0.09\,m_0$ moves the cutoff from 62.8 to 92.0 meV. A heavy hole of roughly $0.9\,m_0$, as along [111], moves it to 56.7 meV. Both figures hold the field fixed and treat the mass as isotropic. Recomputing the trajectories with an electron nonparabolicity of $0.6$ eV$^{-1}$ gives 61.8 meV, a reduction of 2\%.

Attraction is less easily dismissed. For a relative permittivity of 13, the exciton binding energy is $E_b=4.5$ meV, 7\% of the cutoff, and the radius is $a=12.2$ nm. The attraction is $-2E_ba/r$; adding $-eFr$ puts the barrier top at $-2\sqrt{2E_ba\,eF}$. It reaches $-E_b$ at $F=E_b/(8ea)=0.46$ kV/cm, ignoring the Stark shift. The drive exceeds this tenfold, so the barrier does not hold the pair at creation. The effect of attraction on the returning orbit has not been calculated, so the free-pair cutoff carries an error that is not estimated here.

Scattering weakens the last sidebands. The electron carries the fraction $\mu/m_e=0.84$ of the energy, 52.7 meV at return, above the optical-phonon energy of about 36 meV. On the outward leg it stays near 16 meV at most, so emission is possible during the final 0.139 ps. With a constant emission time of 0.2 ps above this threshold, the chance of escaping it would be $e^{-0.139/0.2}=0.50$. The emission rate in fact rises from zero at the threshold, so if 0.2 ps holds at the return energy, this overstates the loss. At 300 K the phonon occupation is 0.33, which adds absorption and stimulated emission.

Other limits are remote at this field. For a symmetric two-band dispersion, the decay constant at energy $\varepsilon$ from midgap is $\kappa=[4\mu(E_g^2/4-\varepsilon^2)/(E_g\hbar^2)]^{1/2}$. Integrating $2\kappa/(eF)$ across the gap gives the tunnelling exponent $\pi\sqrt\mu\,E_g^{3/2}/(2\hbar eF)\approx5100$ for a static field. This uses the heavy-hole reduced mass; with the light hole, whose band the two-band form describes better, it is about 4200. The crossing time, of order $\sqrt{\mu E_g}/(eF)=1.4$ ps, exceeds $1/\omega=0.32$ ps, so this exponent overstates the suppression. Yet a pair needs more than 700 drive photons to cross the gap, and field-created pairs remain negligible. The largest wave number of the cutoff pair is 2.7\% of $2\pi/a_0$, with lattice constant $a_0=0.565$ nm. Treating pairs as isolated requires a density well below one per cube of side 179 nm, or about $2\times10^{14}$ cm$^{-3}$.

\section{Comparison of estimate and solution}

The scaling estimate $2U_p=39.6$ meV has the right dependence on field, frequency and mass, but falls 37\% below the exact $62.8$ meV. The exact return momentum is $\sqrt{3.173/2}=1.26$ times $eF/\omega$. The pair turns round where $\sin\theta=\sin\theta_0$, at $180^\circ-18.0^\circ=162.0^\circ$, and is then accelerated inward until $252.0^\circ$. This lasts $1.57/\omega$ instead of the assumed $1/\omega$, with a mean force of $0.80\,eF$, and the product is the factor 1.26. The ceiling $8U_p$ is too high by a factor of 2.5, since it ignores the return condition.

The scaling also shows how an error in the field enters. At fixed mass and frequency, $K_{\max}\propto F^2$, so a field inside the crystal that is 10\% higher raises the cutoff by 21\%. That exceeds the nonparabolic correction found above. Full numerical values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Optimal travel phase: 4.085574 rad
Creation phase after field crest: 17.957 deg
Return phase: 252.04 deg
Maximum return energy, formula: 3.173137 Up
Maximum return energy, Newton: 3.173137 Up
Maximum for travel beyond one period: 2.4043 Up
Analytic bound beyond one period: 2.9549 Up
Airy edge criterion, fraction of last peak: 0.43929
Quantum edge at Up/photon = 200: 3.1735 Up
Time/momentum sideband mismatch: 0.00044
Input electron mass: 0.067 m0
Input heavy-hole mass along [100]: 0.35 m0
Input drive frequency: 0.5 THz
Input internal field amplitude: 5 kV/cm
Input gap: 1.52 eV
Reduced mass: 0.05624 m0
Drive photon energy: 2.068 meV
Ponderomotive energy: 19.81 meV
Up / drive photon energy: 9.578
Cutoff above gap: 62.85 meV
Cutoff order: 30.39
Largest even order below cutoff: 30
Laser wavelength at gap: 815.69 nm
Cutoff wavelength: 783.3 nm
Travel time: 1.3 ps
Largest separation: 178.6 nm
Intensity order 20 / order 30, T2 = 10 ps: 1
Intensity order 40 / order 30, T2 = 10 ps: 4.19e-05
Intensity order 50 / order 30, T2 = 10 ps: 4.43e-12
Intensity at last order, T2 1 ps / 10 ps: 0.103
Same ratio from classical travel time: 0.0962
Light-hole mass (rough): 0.09 m0
Light-hole cutoff: 92.02 meV
Heavy-hole mass along [111] (rough): 0.9 m0
Heavy-hole cutoff along [111]: 56.68 meV
Electron nonparabolicity (rough): 0.6 1/eV
Nonparabolic cutoff: 61.78 meV
Relative permittivity (rough): 13
Exciton binding energy: 4.53 meV
Exciton radius: 12.2 nm
Exciton barrier-suppression field: 0.463 kV/cm
Electron energy at return: 52.75 meV
Optical-phonon energy (rough): 36 meV
Time above phonon threshold: 0.139 ps
Phonon emission time (rough): 0.2 ps
Probability of no phonon emission: 0.5
Phonon occupation at 300 K: 0.331
Interband tunnelling exponent: 5058
Lattice constant (rough): 0.565 nm
Largest wave number / zone boundary: 0.0274
Density of one pair per excursion cube: 1.75e+14 cm^-3
\end{verbatim}
